# Film amplitude from X-ray reflectivities at two substrate strengths

## Problem

An alumina film with a silica cap lies on germanium. Its X-ray reflectivity is measured at one momentum transfer \(q=3.00\ \mathrm{nm^{-1}}\) with two photon energies, 8000 eV and 11100 eV. The second lies just below the K edge of germanium, where each germanium atom scatters like fewer electrons. The film contains no germanium, and its scattering is taken as unchanged.

The \(z\) axis points up, the beam comes from above with its electric field parallel to the surface, and the time factor is \(e^{-i\omega t}\). The substrate has the effective electron density \(N_jp(z)\) in measurement \(j\), where \(p\) is a step from one (below) to zero (above), centred at \(z=0\) and blurred by a Gaussian of width \(\sigma=0.30\) nm. Everything else is the film density \(n(z)\). With 44 germanium atoms per nm³ and 31 or 26 effective electrons per atom, \(N_1=1364\ \mathrm{nm^{-3}}\) and \(N_2=1144\ \mathrm{nm^{-3}}\). Absorption is neglected in both. The absolute reflectivities are

\[
R_1=3.49850\times10^{-6},\qquad R_2=4.07370\times10^{-6}.
\]

(a) Show that in the kinematic approximation, in atomic units,

\[
R_j=\left(\frac{4\pi}{c^2q^2}\right)^2|s_j+F|^2,\qquad s_j=N_je^{-q^2\sigma^2/2},
\]

with a complex film amplitude \(F\) that does not depend on \(j\).

(b) What do \(R_1\) and \(R_2\) say about \(F\)?

(c) A third measurement just above the edge, at the same \(q\), gives \(|s_3+F|^2=376951\ \mathrm{nm^{-6}}\). There the germanium atom has 27 effective electrons and an absorptive part of 4.0 electrons. What does this add?

The data are synthetic: they were computed kinematically from a known density profile, so the answer can be compared with the truth.

## A tempting solution

Accept the formula in (a) and write \(F=X+iI\). The scaled intensities

\[
Y_j=R_j\left(\frac{c^2q^2}{4\pi}\right)^2=(s_j+X)^2+I^2
\]

are two real equations for two real unknowns. They are independent, because their Jacobian determinant is

\[
\frac{\partial Y_1}{\partial X}\frac{\partial Y_2}{\partial I}-\frac{\partial Y_1}{\partial I}\frac{\partial Y_2}{\partial X}
=2(s_1+X)\,2I-2I\,2(s_2+X)=4I(s_1-s_2),
\]

which is not zero if \(s_1\ne s_2\) and \(I\neq0\). So the two reflectivities determine \(F\), and any solution that reproduces them must be the film amplitude. The value

\[
F=(-963.0+472.4\,i)\ \mathrm{nm^{-3}}
\]

does reproduce both. With \(s_1=909.756\) and \(s_2=763.021\ \mathrm{nm^{-3}}\), it gives \(53.2^2+472.4^2\approx2.260\times10^5\) and \(200.0^2+472.4^2\approx2.632\times10^5\ \mathrm{nm^{-6}}\), as measured. The phase problem seems to be solved.

## Where it fails

For the third measurement this amplitude predicts \(155140\ \mathrm{nm^{-6}}\), less than half of the value found. (The prediction is worked out below.)

The fault is the step from the Jacobian to uniqueness. A nonzero determinant says that no other solution lies in a small neighbourhood of the one found. It says nothing about distant solutions. Here the determinant vanishes on the line \(I=0\) and has opposite signs on its two sides, so the plane of \(F\) falls into two halves, and each can hold its own solution. Both do: \(I\) enters the equations through \(I^2\) alone.

## Solution

### (a) The kinematic amplitude

At X-ray frequencies the electrons respond nearly as free ones, so in atomic units the dielectric function is \(1-4\pi n_{\rm tot}/\omega^2\). Binding effects are absorbed into the effective electron number. For the stated polarization the field \(\psi(z)\) obeys

\[
\psi''+\left(k^2-\frac{4\pi}{c^2}n_{\rm tot}(z)\right)\psi=0,\qquad k=\frac q2,
\]

where \(k\) is the vertical wave number in vacuum. The outgoing solution of \(G''+k^2G=\delta(z-z')\) is \(G=e^{ik|z-z'|}/(2ik)\), since its slope jumps by \(2ik/(2ik)=1\) at \(z'\). Hence

\[
\psi(z)=e^{-ikz}+\int\frac{e^{ik|z-z'|}}{2ik}\,\frac{4\pi}{c^2}\,n_{\rm tot}(z')\,\psi(z')\,dz'.
\]

The kinematic (first Born) approximation replaces \(\psi(z')\) under the integral by the incident wave \(e^{-ikz'}\). Above the sample \(|z-z'|=z-z'\), and the coefficient of the reflected wave \(e^{ikz}\) is, with \(2k=q\),

\[
r=\frac{4\pi}{ic^2q}\int n_{\rm tot}(z)\,e^{-iqz}\,dz .
\]

For a sharp substrate the integral needs a small damping \(\eta>0\):

\[
\int_{-\infty}^0e^{-iqz+\eta z}dz=\frac1{\eta-iq}\;\longrightarrow\;\frac iq .
\]

The blurred step is the sharp one convolved with a normalized Gaussian, so its transform is multiplied by that of the Gaussian, \(w=e^{-q^2\sigma^2/2}\). The substrate therefore contributes

\[
\frac{4\pi}{ic^2q}\,N_jw\,\frac iq=\frac{4\pi}{c^2q^2}\,N_jw=\frac{4\pi}{c^2q^2}\,s_j .
\]

Taking the same factor out of the film term leaves \(q/i=-iq\), so

\[
r_j=\frac{4\pi}{c^2q^2}(s_j+F),\qquad F=-iq\int n(z)e^{-iqz}dz .
\]

The squared modulus is the formula of (a). The substrate term is real because the substrate is free of absorption and its blurred edge is symmetric about \(z=0\). It serves as a reference wave of known phase.

### (b) What two real strengths determine

Expanding the square with \(s_j\) real gives

\[
Y_j=|F|^2+2s_j\,\mathrm{Re}F+s_j^2 .
\]

This is linear in \(|F|^2\) and \(\mathrm{Re}F\). Subtraction removes \(|F|^2\):

\[
Y_1-Y_2=2(s_1-s_2)\,\mathrm{Re}F+(s_1-s_2)(s_1+s_2),
\]

\[
\boxed{\mathrm{Re}F=\frac{Y_1-Y_2}{2(s_1-s_2)}-\frac{s_1+s_2}{2}}
\]

To remove \(\mathrm{Re}F\), multiply the second equation by \(s_1\), the first by \(s_2\), and subtract:

\[
s_1Y_2-s_2Y_1=(s_1-s_2)|F|^2+s_1s_2^2-s_2s_1^2=(s_1-s_2)\left(|F|^2-s_1s_2\right),
\]

\[
\boxed{|F|^2=\frac{s_1Y_2-s_2Y_1}{s_1-s_2}+s_1s_2}
\]

What remains is \(\mathrm{Im}F=\pm\sqrt{|F|^2-(\mathrm{Re}F)^2}\), with the sign open unless the root is zero. For a bare substrate \(Y_j=s_j^2\), and both boxed expressions vanish, as they should.

In the complex plane, \(F\) lies on two circles with centres \(-s_1\) and \(-s_2\) and radii \(\sqrt{Y_1}\) and \(\sqrt{Y_2}\). Both centres are on the real axis, so the crossing points are mirror images in that axis. A third real strength adds another circle centred there, which passes through both points. It can improve the statistics but cannot choose.

**Numbers.** In atomic units the classical electron radius is \(r_e=1/c^2\), which is \(2.81794\times10^{-6}\) nm. Then \(q^2/(4\pi r_e)=2.5416\times10^5\ \mathrm{nm^{-3}}\), and

\[
Y_1=225986.8,\qquad Y_2=263142.3\ \mathrm{nm^{-6}} .
\]

With \(w=0.66698\) the strengths are those quoted above, so \(s_1-s_2=146.735\ \mathrm{nm^{-3}}\). In \(\mathrm{nm^{-3}}\) and \(\mathrm{nm^{-6}}\),

\[
\mathrm{Re}F=\frac{-37155.5}{293.470}-836.39=-963.0,
\]

\[
|F|^2=456351+694163=1.1505\times10^6,\qquad |F|=1072.6,
\]

and \(|\mathrm{Im}F|=472.4\). In atomic units \(\mathrm{Re}F=-0.1427\) and \(|F|=0.1589\) per cubic bohr.

The profile behind the data has 5.0 nm of alumina with 900 electrons per nm³ and 2.0 nm of silica with 660, all edges blurred by the same \(\sigma\). A sharp layer of density \(n_0\) from \(a\) to \(b\) contributes \(n_0(e^{-iqb}-e^{-iqa})\) to \(F\). Hence

\[
F=w\left(-900+240\,e^{-15i}+660\,e^{-21i}\right)=(-963.0-472.4\,i)\ \mathrm{nm^{-3}} .
\]

The modulus and real part agree with the recovered ones. The true imaginary part is negative, so the tempting solution had picked the wrong crossing point.

### (c) An absorbing strength chooses the sign

With the time factor \(e^{-i\omega t}\), absorption makes the strength \(s'-is''\) with \(s''>0\). Then

\[
Y=(s'+\mathrm{Re}F)^2+(\mathrm{Im}F-s'')^2,
\]

and the two candidates differ by

\[
Y(F)-Y(F^*)=(\mathrm{Im}F-s'')^2-(\mathrm{Im}F+s'')^2=-4s''\,\mathrm{Im}F .
\]

Here \(s'=44\times27\,w=792.4\) and \(s''=44\times4.0\,w=117.4\ \mathrm{nm^{-3}}\). The positive sign predicts \(170.6^2+355.0^2\approx155140\ \mathrm{nm^{-6}}\), the negative one \(170.6^2+589.8^2\approx376952\ \mathrm{nm^{-6}}\). The measurement selects \(\mathrm{Im}F<0\). Geometrically, the third centre is off the real axis.

## What a whole scan adds

A scan over \(q\) with real strengths does not remove the ambiguity by itself; knowledge of where the film lies is needed as well. Substituting \(z\to-z\) in the conjugate amplitude gives

\[
F^*=iq\int n(z)e^{iqz}dz=-iq\int\left[-n(-z)\right]e^{-iqz}dz .
\]

Conjugation at every \(q\) thus replaces the film by a negative density mirrored into the substrate. If the film is known to lie above a sharp interface, this alternative is excluded. The real part then suffices, because

\[
\mathrm{Re}F=-q\int_0^\infty n(z)\sin(qz)\,dz
\quad\Longrightarrow\quad
n(z)=-\frac2\pi\int_0^\infty\frac{\mathrm{Re}F(q)}{q}\sin(qz)\,dq
\]

by the inverse sine transform. For a film that reaches below \(z=0\), as the blurred film of this problem does, the same formula returns only the odd part \(n(z)-n(-z)\): at \(z=0.3\) nm it gives 614 instead of \(757\ \mathrm{nm^{-3}}\). As an example of the sharp case, take the smooth film \(n=900\sin^2(\pi z/7)(1+z/14)\) for \(0<z<7\), in nm and nm⁻³, on sharp substrates with the same \(N_1\) and \(N_2\). Kinematic intensities at \(q=0.02,0.04,\dots,40\ \mathrm{nm^{-1}}\), inverted by the boxed formula and summed numerically, return the density at heights 1, 2.5, 4 and 6 nm with a largest error of about \(0.002\ \mathrm{nm^{-3}}\).

That is a statement about ideal data. A real scan ends at a finite \(q\), and at small \(q\) the kinematic formula fails: total reflection from this substrate sets in below \(q_c=\sqrt{16\pi r_eN_1}=0.44\ \mathrm{nm^{-1}}\).

## Noise

For small errors the boxed formulas give, with \(\Delta=s_1-s_2\),

\[
d\,\mathrm{Re}F=\frac{dY_1-dY_2}{2\Delta},\qquad d|F|^2=\frac{s_1dY_2-s_2dY_1}{\Delta}.
\]

Since \(2\,\mathrm{Im}F\,d\,\mathrm{Im}F=d|F|^2-2\,\mathrm{Re}F\,d\,\mathrm{Re}F\),

\[
d\,\mathrm{Im}F=\frac{(s_1+\mathrm{Re}F)\,dY_2-(s_2+\mathrm{Re}F)\,dY_1}{2\Delta\,\mathrm{Im}F}.
\]

Independent errors of 0.5% in each intensity are 1130 and 1316 nm⁻⁶. Added in quadrature, they give standard errors of 5.9 in \(\mathrm{Re}F\), 4.7 in \(|F|\) and 1.7 nm⁻³ in \(|\mathrm{Im}F|\). The last is small because \(s_1+\mathrm{Re}F=-53\) and \(s_2+\mathrm{Re}F=-200\ \mathrm{nm^{-3}}\) happen to be small at this \(q\). At fixed intensity errors, the error in \(\mathrm{Re}F\) is proportional to \(1/\Delta\). The other two approach the same law here only when \(s_2\) comes close to \(s_1\). The linear formula for \(\mathrm{Im}F\) also fails near \(\mathrm{Im}F=0\), where noise can make its computed square negative.

## The model beside a real sample

The densities and the interface width are rough typical values for an oxide film on germanium. The effective electron numbers near the edge are round model values. There the number changes steeply with energy: a simple dispersion estimate from the K absorption step gives about 24 electrons at 11100 eV. It reaches 26 only some 15 to 30 eV below the edge, and 27 some 35 to 70 eV above it, depending on how the other shells are counted. The effective number therefore has to be known for the actual beam. The substrate is also treated as continuous. Atomic planes 0.1416 nm apart, with the top one half a spacing below \(z=0\), would raise both strengths by 0.76% and shift the recovered \(\mathrm{Re}F\) by about \(5\ \mathrm{nm^{-3}}\), nearly as much as the noise assumed above. The following shifts come from changing one thing at a time in the synthetic data or in the assumed values, then applying the boxed formulas. The reference is \(\mathrm{Re}F=-963.0\), \(|F|=1072.6\ \mathrm{nm^{-3}}\).

- **Refraction and multiple reflection.** Solving the wave equation with the profile cut into slices of 0.005 nm gives \(-897.6\) and \(1037.1\ \mathrm{nm^{-3}}\).
- **Absorption.** Absorptive parts of 0.9 and 0.5 electrons per atom in the two beams give \(-923.6\) and \(1050.9\ \mathrm{nm^{-3}}\). Only 3 eV below the edge its lifetime tail raises the second value to roughly 0.85, which gives \(-958.0\) and \(1080.3\ \mathrm{nm^{-3}}\). The film absorbs too, and differently in the two beams: absorptive parts of about 0.25 (Al), 0.33 (Si) and 0.03 (O) electrons per atom near 8 keV, falling as the inverse square of the energy, by themselves give about \(-982\) and \(1084\ \mathrm{nm^{-3}}\).
- **Interface width.** Assuming a width 10% too large gives \(-906.0\) and \(1020.8\ \mathrm{nm^{-3}}\).
- **Substrate strength.** If the atom really has 25.5 electrons in beam 2, the result is \(-983.7\) and \(1090.1\ \mathrm{nm^{-3}}\).
- **Intensity scale and film dispersion.** A 1% scale error in \(R_1\), or alumina denser by 4 electrons per nm³ in beam 1 with the cap scaled alike, moves \(\mathrm{Re}F\) by about \(8\ \mathrm{nm^{-3}}\).

These systematic shifts are comparable to the assumed noise or exceed it. At this \(q\) the first is mostly refraction inside the film. This does not carry over to every \(q\): at \(q=2.6\ \mathrm{nm^{-1}}\) the recovered value lies \(4\ \mathrm{nm^{-3}}\) from the kinematic amplitude and \(92\ \mathrm{nm^{-3}}\) from the refracted one computed as below, and at \(q=2.7\ \mathrm{nm^{-1}}\) wave-equation data without noise even make the computed \((\mathrm{Im}F)^2\) negative, so that the simple formulas give no amplitude there. In a layer of density \(n_0\), \(q\) becomes \(\sqrt{q^2-16\pi r_en_0}\), which changes the phases 15 and 21 to 14.89 and 20.86. The layer formula then gives \(F=(-898.3-514.4\,i)\ \mathrm{nm^{-3}}\). With the negative sign chosen, the wave-equation result lies \(5.1\ \mathrm{nm^{-3}}\) from this value, against \(80.6\ \mathrm{nm^{-3}}\) from the kinematic one. The sign decision survives: the wave equation gives about \(4.205\times10^5\ \mathrm{nm^{-6}}\) for the third beam, still much nearer to the prediction for \(\mathrm{Im}F<0\).

Known absorption can be included by moving the circle centres off the real axis. Two circles still leave two candidates, now mirrored in the line through their centres, and a third centre off that line decides.

Another assumption that a real device can break is that all germanium ends at one symmetric edge. Suppose 0.3 nm of germanium oxide, with roughly 21 GeO₂ units per nm³, lies under the film. Its oxygen belongs to the unchanged part, but its germanium changes with energy. The true amplitude of the unchanged part is then \((-1053.4+285.2\,i)\ \mathrm{nm^{-3}}\), with modulus \(1091.3\ \mathrm{nm^{-3}}\). Ignoring the oxide yields \(\mathrm{Re}F=-1127.7\), \(|F|=1149.8\) and \(|\mathrm{Im}F|=224\ \mathrm{nm^{-3}}\), the last too small by 21% of its true value.

The remedy is to count all germanium in the reference wave. If \(Z_j\) is the effective electron number, taken to be the same in the oxide and in the substrate, the germanium amplitude is \(Z_jG\), with

\[
G=w\left(23+21\,e^{-0.9i}\right)=26.43\,e^{-0.428i}\ \mathrm{nm^{-3}} .
\]

Taking out the phase of \(G\) leaves the intensity unchanged:

\[
|Z_jG+F|^2=\left|Z_j|G|+Fe^{-i\arg G}\right|^2 .
\]

The boxed formulas hold again with \(s_j=Z_j|G|\). They return \(|F|=1091.3\) and \(\mathrm{Re}(Fe^{-i\arg G})=-1076.8\ \mathrm{nm^{-3}}\). Oxidized germanium has its edge several eV higher, so close to the edge the two effective numbers differ. One electron more per oxidized atom in beam 2, if ignored, would change these results to \(1104.6\) and \(-1094.5\ \mathrm{nm^{-3}}\). A second energy further below the edge reduces this error, at the price of a smaller \(\Delta\).

What the method measures is the modulus of the film amplitude and its part in phase with the wave from the scatterers whose strength was changed, and the profile of these scatterers must be known. If \(\arg G\neq0\), \(\mathrm{Re}F\) also needs the part out of phase, whose sign two intensities leave open. Here that part is \(\pm\sqrt{1091.3^2-1076.8^2}\approx\pm177\ \mathrm{nm^{-3}}\), and turning back by \(\arg G\) gives \(\mathrm{Re}F\approx-906\) for the upper sign and \(-1053\ \mathrm{nm^{-3}}\), the true value, for the lower. An absorbing third strength can again decide.
